# Temperature Rise in a Chip Stack Cooled from One Face: test program

```python
# Result under test: N equally powered tiers, cooled from one face through
# equal resistances r (one of them to the sink), have a farthest-tier rise
#     T_N = p * r * N * (N + 1) / 2
# p: heat flux released per tier, W/cm2;  r: area resistance, K cm2/W
# T_k: rise of tier k above the sink, K;  k = 1 is nearest the sink.
# Reference values come from solving the heat balance of every node.
import math
import numpy as np
from scipy.optimize import fsolve


def balance_matrix(link_conductances):
    """Heat-balance matrix of a chain; link 0 joins node 0 to the sink."""
    n = len(link_conductances)
    matrix = np.zeros((n, n))
    for i, g in enumerate(link_conductances):
        matrix[i, i] += g
        if i > 0:
            matrix[i - 1, i - 1] += g
            matrix[i, i - 1] -= g
            matrix[i - 1, i] -= g
    return matrix


def tier_matrix(n, r, r_sink=None):
    first = r if r_sink is None else r_sink
    return balance_matrix([1 / first] + [1 / r] * (n - 1))


def solve_tiers(n, flux, r, r_sink=None):
    return np.linalg.solve(tier_matrix(n, r, r_sink), flux * np.ones(n))


# Inputs: rough typical values for thinned logic tiers on a cold plate
N = 4
p = 20.0                 # W/cm2 per tier
bond_um, k_bond = 20.0, 1.0      # um, W/(m K)
si_um, k_si = 50.0, 120.0        # um, W/(m K)
die_cm = 1.0             # edge of the square die, cm
budget = 65.0            # permitted rise, K
r = bond_um * 1e-6 / k_bond * 1e4    # K cm2/W

# Main law and full profile against the solved heat balances
for n in range(1, 31):
    solved = solve_tiers(n, p, r)
    k = np.arange(1, n + 1)
    assert np.allclose(solved, p * r * k * (2 * n + 1 - k) / 2, rtol=1e-9)
    assert math.isclose(solved[-1], p * r * n * (n + 1) / 2, rel_tol=1e-9)
    assert np.argmax(solved) == n - 1

# Superposition: response of tier i to unit flux in tier j is r*min(i, j)
k = np.arange(1, N + 1)
response = np.linalg.inv(tier_matrix(N, r))
assert np.allclose(response, r * np.minimum.outer(k, k), rtol=1e-9)

# Fixed total flux: linear growth with the number of tiers
total = N * p
fixed_total = {}
for n in (1, 2, 4, 8):
    fixed_total[n] = solve_tiers(n, total / n, r)[-1]
    assert math.isclose(fixed_total[n], total * r * (n + 1) / 2, rel_tol=1e-9)

# Largest stack within the budget: direct search against closed form
n_max = 0
while solve_tiers(n_max + 1, p, r)[-1] <= budget:
    n_max += 1
n_real = (-1 + math.sqrt(1 + 8 * budget / (p * r))) / 2
assert n_max == math.floor(n_real)

T = solve_tiers(N, p, r)
drops = np.diff(np.concatenate(([0.0], T)))
link_flux = drops / r
assert np.allclose(link_flux, p * (N - k + 1), rtol=1e-9)

# Neglected 1: silicon resistance, from a depth-resolved stack
cells = 10
g_si = k_si / (si_um * 1e-6 / cells) * 1e-4       # W/(cm2 K)
g_bond = k_bond / (bond_um * 1e-6 / cells) * 1e-4
links, device_nodes = [1 / r], []
for tier in range(N):
    if tier > 0:
        links += [g_bond] * cells
    links += [g_si] * cells
    device_nodes.append(len(links) - 1)
source = np.zeros(len(links))
source[device_nodes] = p
resolved = np.linalg.solve(balance_matrix(links), source)[device_nodes]
r_si = si_um * 1e-6 / k_si * 1e4
assert math.isclose(resolved[-1], p * (r + r_si) * N * (N + 1) / 2,
                    rel_tol=1e-7)

# Neglected 2: sink resistance larger than the intertier one
r_sink = 1.5 * r
T_sink = solve_tiers(N, p, r, r_sink)[-1]
assert math.isclose(T_sink, p * (N * r_sink + r * N * (N - 1) / 2),
                    rel_tol=1e-9)

# Neglected 3: uneven power, p*(1 - a*cos(2 pi x/L)), hottest at centre
a = 0.5
nx = 101
dx = die_cm / nx
x = (np.arange(nx) + 0.5) * dx
sheet = k_si * si_um * 1e-6                       # W/K
lateral = 2 * np.eye(nx) - np.eye(nx, k=1) - np.eye(nx, k=-1)
lateral[0, 0] = lateral[-1, -1] = 1               # insulated side walls
full = (np.kron(tier_matrix(N, r), np.eye(nx))
        + np.kron(np.eye(N), sheet / dx**2 * lateral))
pattern = p * (1 - a * np.cos(2 * np.pi * x / die_cm))
field = np.linalg.solve(full, np.tile(pattern, N)).reshape(N, nx)
T_hot = field[-1].max()
wave = 2 * np.pi / die_cm
mode = np.linalg.solve(tier_matrix(N, r) + sheet * wave**2 * np.eye(N),
                       a * p * np.ones(N))
# tolerance: second-order error of the lateral grid
assert abs(T_hot - (T[-1] + mode[-1])) < 0.02
assert math.isclose(field[-1].mean(), T[-1], rel_tol=1e-8)

# Neglected 4: leakage power doubling every fixed temperature step
leak_share, doubling = 0.10, 30.0


def leaking_flux(temps):
    return p * (1 - leak_share + leak_share * 2 ** (temps / doubling))


def leakage_state(n):
    """Lowest steady state, or None if the rise must exceed 1000 K.
    Iterates from zero rise only increase and bound any solution below."""
    matrix = tier_matrix(n, r)
    temps = np.zeros(n)
    for _ in range(20000):
        new = np.linalg.solve(matrix, leaking_flux(temps))
        if new[-1] > 1000:
            return None
        if np.max(np.abs(new - temps)) < 1e-10:
            return new
        temps = new
    raise RuntimeError("leakage iteration undecided")


T_leak = leakage_state(N)
assert T_leak is not None
root = fsolve(lambda t: tier_matrix(N, r) @ t - leaking_flux(t), T)
assert np.allclose(root, T_leak, atol=1e-5)
n_runaway = 1
while leakage_state(n_runaway) is not None:
    n_runaway += 1
T_last = leakage_state(n_runaway - 1)[-1]

# Neglected 5: warming of the water between inlet and outlet
flow_l_min, heat_capacity = 0.5, 4180.0           # L/min, J/(kg K)
water_rise = total * die_cm**2 / (flow_l_min / 60 * heat_capacity)

# Neglected 6: loss to air from the far face
h_air = 10.0                                      # W/(m2 K)
lossy = tier_matrix(N, r)
lossy[-1, -1] += h_air * 1e-4
T_air = np.linalg.solve(lossy, p * np.ones(N))[-1]
assert T_air < T[-1]

print(f"tiers N = {N}, die edge = {die_cm:.1f} cm")
print(f"flux per tier p = {p:.1f} W/cm2, total = {total:.1f} W/cm2")
print(f"bond layer = {bond_um:.0f} um, conductivity = {k_bond:.1f} W/(m K)")
print(f"silicon = {si_um:.0f} um, conductivity = {k_si:.0f} W/(m K)")
print(f"resistance r = {r:.3f} K cm2/W, product p r = {p*r:.2f} K")
print(f"matching film coefficient 1/r = {1/r:.2f} W/(cm2 K)")
for i in range(N):
    print(f"link {i+1}: flux {link_flux[i]:.1f} W/cm2, "
          f"drop {drops[i]:.2f} K, tier {i+1} rise {T[i]:.2f} K")
for n in range(1, 9):
    print(f"N = {n}: farthest rise = {solve_tiers(n, p, r)[-1]:.2f} K")
ratio = solve_tiers(2 * N, p, r)[-1] / T[-1]
print(f"growth factor from N = {N} to {2*N}: {ratio:.3f}")
for n, value in fixed_total.items():
    print(f"fixed total {total:.0f} W/cm2, N = {n}: rise = {value:.2f} K")
print(f"budget {budget:.0f} K: real root {n_real:.3f}, largest N = {n_max}")
print("Neglected effects on the farthest tier, one at a time:")
print(f"silicon resistance = {r_si:.5f} K cm2/W")
print(f"with silicon: {resolved[-1]:.2f} K, change {resolved[-1]-T[-1]:+.2f} K")
print(f"sink resistance {r_sink:.2f} K cm2/W: {T_sink:.2f} K, "
      f"change {T_sink-T[-1]:+.2f} K")
print(f"power variation +-{100*a:.0f} %: peak {T_hot:.2f} K, "
      f"change {T_hot-T[-1]:+.2f} K")
print(f"same variation without lateral spreading: {a*T[-1]:+.2f} K")
print(f"leakage share at sink temperature = {100*leak_share:.0f} %, "
      f"doubling every {doubling:.0f} K")
print(f"with leakage: {T_leak[-1]:.2f} K, change {T_leak[-1]-T[-1]:+.2f} K")
print(f"total flux with leakage = {leaking_flux(T_leak).sum():.2f} W/cm2")
print(f"largest N with a steady state = {n_runaway-1}, rise {T_last:.2f} K")
print(f"smallest N with none below 1000 K rise = {n_runaway}")
print(f"water flow = {flow_l_min:.1f} L/min, warming = {water_rise:.2f} K")
print(f"air loss, h = {h_air:.0f} W/(m2 K): change {T_air-T[-1]:+.3f} K")
print("checks complete")
```

Output:

```
tiers N = 4, die edge = 1.0 cm
flux per tier p = 20.0 W/cm2, total = 80.0 W/cm2
bond layer = 20 um, conductivity = 1.0 W/(m K)
silicon = 50 um, conductivity = 120 W/(m K)
resistance r = 0.200 K cm2/W, product p r = 4.00 K
matching film coefficient 1/r = 5.00 W/(cm2 K)
link 1: flux 80.0 W/cm2, drop 16.00 K, tier 1 rise 16.00 K
link 2: flux 60.0 W/cm2, drop 12.00 K, tier 2 rise 28.00 K
link 3: flux 40.0 W/cm2, drop 8.00 K, tier 3 rise 36.00 K
link 4: flux 20.0 W/cm2, drop 4.00 K, tier 4 rise 40.00 K
N = 1: farthest rise = 4.00 K
N = 2: farthest rise = 12.00 K
N = 3: farthest rise = 24.00 K
N = 4: farthest rise = 40.00 K
N = 5: farthest rise = 60.00 K
N = 6: farthest rise = 84.00 K
N = 7: farthest rise = 112.00 K
N = 8: farthest rise = 144.00 K
growth factor from N = 4 to 8: 3.600
fixed total 80 W/cm2, N = 1: rise = 16.00 K
fixed total 80 W/cm2, N = 2: rise = 24.00 K
fixed total 80 W/cm2, N = 4: rise = 40.00 K
fixed total 80 W/cm2, N = 8: rise = 72.00 K
budget 65 K: real root 5.223, largest N = 5
Neglected effects on the farthest tier, one at a time:
silicon resistance = 0.00417 K cm2/W
with silicon: 40.83 K, change +0.83 K
sink resistance 0.30 K cm2/W: 48.00 K, change +8.00 K
power variation +-50 %: peak 54.23 K, change +14.23 K
same variation without lateral spreading: +20.00 K
leakage share at sink temperature = 10 %, doubling every 30 K
with leakage: 46.03 K, change +6.03 K
total flux with leakage = 90.19 W/cm2
largest N with a steady state = 5, rise 91.63 K
smallest N with none below 1000 K rise = 6
water flow = 0.5 L/min, warming = 2.30 K
air loss, h = 10 W/(m2 K): change -0.032 K
checks complete
```
